\section*{Why weak delayed feedback gives a diode laser several steady frequencies}

\section{The form fixed by symmetry}

A laser running alone at angular frequency $\omega_0$ receives a weak echo of its own light after a delay $\tau>0$. Its steady frequency moves to $\omega$. Units with $\hbar=1$ are used in the algebra, so a frequency is also an energy.

The absolute optical phase has no physical meaning: multiplying the whole field history by $e^{i\chi}$ gives an equally good solution. The echo can therefore matter only through its ratio to the present field. For steady light proportional to $e^{i\omega t}$ this ratio carries the phase factor $e^{-i\phi}$, with $\phi=\omega\tau$. To first order in a feedback rate $\kappa$, the real shift $\omega-\omega_0$ must be $\kappa$ times a real linear combination of $\cos\phi$ and $\sin\phi$, which is one sinusoid:
\begin{equation}
\omega-\omega_0=-\kappa A\sin(\phi+\theta).
\end{equation}
Here $A\ge0$ and $\theta$ are dimensionless. Multiplication by $\tau$ gives
\begin{equation}
\phi-\phi_0=-C\sin(\phi+\theta),\qquad \phi_0=\omega_0\tau,\qquad C=\kappa\tau A. \label{form}
\end{equation}
The number of steady frequencies can thus depend only on $C$ and on the feedback phase $\phi_0+\theta$. Three contributions make up $C$: the strength of the echo, the response of the laser, and the delay.

\section{First contribution: the echo strength}

Let the laser facet have real amplitude reflectivity $r_2$, and let a distant reflector return an amplitude fraction $r_3\ll r_2$. A fixed phase of the reflector can be absorbed in $\phi_0$. Light that leaves the chip and re-enters it acquires the product of the two facet transmissions, $1-r_2^2$. With one echo kept, the facet reflection becomes
\begin{equation}
r_2+(1-r_2^2)r_3e^{-i\phi}
=r_2\left[1+\frac{1-r_2^2}{r_2}r_3e^{-i\phi}\right].
\end{equation}
The bracket multiplies the field once per chip round trip, of duration $\tau_{\rm in}$. Since $\ln(1+x)\simeq x$ for small $x$, the added logarithmic rate is $\kappa e^{-i\phi}$, with
\begin{equation}
\kappa=\frac{(1-r_2^2)r_3}{r_2\tau_{\rm in}}.
\end{equation}

The example takes rough typical values for a 1550 nm InGaAsP/InP laser with cleaved facets, assumed to run in one mode. The facet power reflectivity is $r_2^2=0.30$, the returned power fraction is $r_3^2=8\times10^{-6}$, and $\tau_{\rm in}=0.007405$ ns. Hence
\begin{equation}
\kappa=\frac{0.70\sqrt{8\times10^{-6}}}{\sqrt{0.30}\times0.007405\ {\rm ns}}
=0.488\ {\rm ns}^{-1}.
\end{equation}
The full reflection of the two mirrors, with all repeated echoes, changes this rate by at most 0.34\% of its value.

\section{Second contribution: the carriers}

Write the field as $E(t)e^{i\omega_0t}$, with $|E|^2$ the photon number. Let $N$ be the carrier number, $J$ the pump rate, $\tau_p$ and $\tau_n$ the photon and carrier lifetimes, and $G=g(N-N_0)$ the gain. The linewidth enhancement factor $\alpha\ge0$ states how strongly a gain change also shifts the frequency, through the refractive index. With linear gain, one echo and no noise,
\begin{align}
\dot E&=\tfrac12(1+i\alpha)\left(G-\frac1{\tau_p}\right)E
+\kappa e^{-i\phi_0}E(t-\tau),\\
\dot N&=J-\frac N{\tau_n}-G|E|^2.
\end{align}
Insert $E=\sqrt S\,e^{i(\omega-\omega_0)t}$ with constant $S>0$. The delayed field is $E(t-\tau)=E(t)e^{-i(\omega-\omega_0)\tau}$, and its phase combines with $\phi_0$ to give $e^{-i\phi}$. Division by $E$, with $\Delta G=G-1/\tau_p$, leaves
\begin{equation}
i(\omega-\omega_0)=\tfrac12(1+i\alpha)\Delta G+\kappa(\cos\phi-i\sin\phi).
\end{equation}
The real part gives $\Delta G=-2\kappa\cos\phi$: an echo in phase with the field lowers the gain that the laser needs. The imaginary part is
\begin{equation}
\omega-\omega_0=\tfrac{\alpha}{2}\Delta G-\kappa\sin\phi
=-\alpha\kappa\cos\phi-\kappa\sin\phi. \label{parts}
\end{equation}
The last term is the direct pull of the echo on the optical phase. The term with $\alpha$ is indirect: the echo changes the required gain, the carrier number follows, and the index shifts the frequency.

Set $\theta=\arctan\alpha$, so that $\cos\theta=1/\sqrt{1+\alpha^2}$ and $\sin\theta=\alpha/\sqrt{1+\alpha^2}$. Then
\begin{equation}
\sin\phi+\alpha\cos\phi
=\sqrt{1+\alpha^2}\,(\cos\theta\sin\phi+\sin\theta\cos\phi)
=\sqrt{1+\alpha^2}\,\sin(\phi+\theta).
\end{equation}
This is the form required by symmetry, with $A=\sqrt{1+\alpha^2}$ and
\begin{equation}
C=\kappa\tau\sqrt{1+\alpha^2}.
\end{equation}

Each solution $\phi$ fixes the rest of the state: $G=1/\tau_p-2\kappa\cos\phi$, $N=N_0+G/g$ and $S=(J-N/\tau_n)/G$. All these states have positive $G$ and $S$ if $2\kappa<1/\tau_p$ and $J\tau_n>N_0+(1/\tau_p+2\kappa)/g$, which is assumed from here on. In the example $2\kappa=0.98$ ns$^{-1}$ against $1/\tau_p=500$ ns$^{-1}$, and the pump is three times its threshold value.

\section{Third contribution: the delay}

Suppose the frequency is changed by a trial amount $\delta\omega$. The echo phase changes by $\tau\,\delta\omega$, and the frequency that this echo would impose changes by
\begin{equation}
M\,\delta\omega,\qquad M=-C\cos(\phi+\theta).
\end{equation}
If the return factor $M$ reaches one, the altered echo supplies the whole trial shift. If $M$ exceeds one it supplies more than that, and the balance can be met again at another frequency. The delay is essential because it turns a small frequency change into an appreciable phase change.

For a reflector at 300 mm, $\tau=2.0014$ ns. With $\alpha=3$ the direct part gives $\kappa\tau=0.977$ and the carrier part $\alpha\kappa\tau=2.931$. They add in quadrature:
\begin{equation}
C=\sqrt{0.977^2+2.931^2}=3.09.
\end{equation}
With $\kappa$ and $\tau$ held fixed, setting $\alpha=0$ leaves $C=0.977$. With $\kappa$ and $\alpha$ held fixed, a quarter of the delay leaves $C=0.772$. In both cases a numerical count of the steady states found one state at each of 1000 equally spaced feedback phases. Removing the carrier part, or most of the delay, is thus enough to remove the multiplicity here.

\section{Uniqueness for every phase}

The claim is that, at fixed $C$, there is one steady frequency for every $\phi_0$ if and only if $C\le1$. Put $x=\phi+\theta$. Equation~(\ref{form}) becomes
\begin{equation}
H(x)=x+C\sin x=\phi_0+\theta,\qquad H'(x)=1+C\cos x=1-M.
\end{equation}

The numerical output prints the slope $H'$ at each steady state under the label F$'$.

\textit{Sufficiency.} Let $C\le1$. Then $H'\ge1-C\ge0$. For $C<1$ the derivative is positive everywhere. For $C=1$ it vanishes only at the isolated points where $\cos x=-1$, so its integral over any interval of nonzero length is still positive. In both cases $H$ is strictly increasing, and no value is taken twice. Because $|H(x)-x|\le C$, $H$ runs continuously from $-\infty$ to $+\infty$, and every value is taken. There is one solution for each $\phi_0$.

\textit{Necessity.} Let $C>1$ and define $\beta=\arccos(1/C)$, which lies between $0$ and $\pi/2$. Then $H'=0$ at $x=\pi\mp\beta$, and $H$ falls between these points. Since $C\sin\beta=\sqrt{C^2-1}$,
\begin{align}
H(\pi-\beta)&=\pi-\beta+\sqrt{C^2-1},\\
H(\pi+\beta)&=\pi+\beta-\sqrt{C^2-1}.
\end{align}
The maximum exceeds the minimum by
\begin{equation}
W=2\left(\sqrt{C^2-1}-\beta\right)=2(\tan\beta-\beta)>0. \label{width}
\end{equation}
Take $\phi_0+\theta$ strictly between the two values. By continuity there is a solution to the left of the maximum, one on the falling stretch and one to the right of the minimum. These are at least three different frequencies, so uniqueness fails for these phases. This completes the proof.

\subsection{How many phases are affected}

For $C>1$ several frequencies need not occur at every phase. Since $H(x+2\pi)=H(x)+2\pi$, the intervals of width $W$ repeat with spacing $2\pi$. Let $W<2\pi$, and take a value above one maximum but below the next minimum. Everything to the left of the rising stretch between those intervals lies too low, and everything to its right too high; the stretch itself supplies one solution. The fraction of phases with several states is therefore $W/2\pi$. For $W>2\pi$ the intervals cover all phases, which happens for $C>4.603$.

Just above the limit, $C-1\simeq\beta^2/2$ and $\tan\beta-\beta\simeq\beta^3/3$, so
\begin{equation}
W\simeq\tfrac23\,[2(C-1)]^{3/2}.
\end{equation}
At $C=1.05$ this is 0.021 rad, a narrow window that a few trial phases could easily miss. The count over 1000 phases, made from the separate gain and frequency balances, found at most one state at $C=1$ and up to three at $C=1.05$.

For the example, (\ref{width}) gives $W=2(2.923-1.241)=3.364$ rad, or 53.5\% of all phases. The count also gave 53.5\%.

\section{Weighing the contributions in three states}

Trim the reflector by less than half a wavelength so that $\phi_0=2.00$ rad modulo $2\pi$. Equation~(\ref{form}) then has three solutions. With $y=(\omega-\omega_0)\tau$, (\ref{parts}) splits each into a direct part $-\kappa\tau\sin\phi$ and a carrier part $-\alpha\kappa\tau\cos\phi$, where $\phi=\phi_0+y$ modulo $2\pi$:
\begin{center}
\begin{tabular}{lrrrr}
State & direct & carriers & $y$ (rad) & $M$\\ \hline
Lower & $0.356$ & $-2.729$ & $-2.373$ & $-1.98$\\
Middle & $-0.942$ & $0.783$ & $-0.159$ & $3.09$\\
Upper & $0.865$ & $1.364$ & $2.228$ & $-2.14$
\end{tabular}
\end{center}
In the lower state the carrier pull dominates and the direct pull opposes it. In the upper state the two act together. In the middle state they nearly cancel, so the frequency is close to that of the solitary laser.

A small shift does not mean a small sensitivity. Differentiating the two parts gives
\begin{equation}
M=-\kappa\tau\cos\phi+\alpha\kappa\tau\sin\phi,
\end{equation}
which in the middle state is $0.261+2.825\simeq3.09$. The carriers supply most of the return factor there.

The shifts follow from $y/\tau$. For the upper state $2.228/2.0014=1.113$ ns$^{-1}$, which is 0.733 $\mu$eV or 177 MHz. The lower state lies at $-0.780$ $\mu$eV ($-189$ MHz) and the middle one at $-0.052$ $\mu$eV ($-12.6$ MHz).

\section{Steady does not mean stable}

Perturb a steady state by the factor $e^{a+ip}$ in the field and by $n$ in the carrier number, all varying as $e^{st}$. The delayed perturbation minus the present one is $-u(a+ip)$, with $u=1-e^{-s\tau}$. To first order,
\begin{align}
s(a+ip)&=\tfrac12(1+i\alpha)gn-\kappa u e^{-i\phi}(a+ip),\\
sn&=-\Gamma n-2GSa,\qquad \Gamma=\frac1{\tau_n}+gS.
\end{align}
The factor 2 arises because $|E|^2$ changes by $2Sa$. Separating real and imaginary parts gives three linear equations for $a$, $p$ and $n$, whose determinant is
\begin{align}
D(s)={}&(s+\Gamma)\left[(s+\kappa u\cos\phi)^2+\kappa^2u^2\sin^2\phi\right]\nonumber\\
&+gGS\left[s+\kappa u(\cos\phi-\alpha\sin\phi)\right].
\end{align}
The root $s=0$ is the free overall phase. For small $s$, $u\simeq s\tau$; the first line is then of order $s^2$, and
\begin{equation}
\frac{D(s)}s\to gGS\left[1+\kappa\tau(\cos\phi-\alpha\sin\phi)\right]=gGS(1-M).
\end{equation}
For large positive $s$, $D/s$ is positive. If $M>1$ it starts negative, so it must vanish at some positive $s$: the state is unstable. The condition $M<1$ does not by itself prove stability, since complex roots may still grow.

For the middle state the determinant gives a growth rate of 1.451 ns$^{-1}$. The full equations were also integrated from this state with $y$ displaced by $\pm10^{-7}$ rad. For the positive displacement, the growth between the third and fourth delay gave the same rate to these digits; for the negative one it agreed within 1\%. After 40 delays the two runs had settled at $y=-2.373$ and $y=2.228$, the lower and upper states. The same laser with the same feedback thus has two attainable steady frequencies, selected by its history. This depends on the pump, although the count of steady states does not. At 1.5 times threshold, with the same $\kappa$, $\tau$, $\alpha$ and $\phi_0$, the damping $\Gamma$ is weaker and the upper state has a growing pair of complex roots, although $M<1$ there.

The return factor is a slope of the steady balance, not a gain per delay. The middle perturbation grows by $e^{1.451\times2.0014}\simeq18$ in one delay, not by 3.09, and the outer states are reached although $|M|>1$ there.

\section{The model beside a real laser}

With all else fixed, $C$ is proportional to $r_3$, so $C=1$ requires a returned power fraction of $8\times10^{-6}/3.089^2=8.4\times10^{-7}$, about $-61$ dB. This limit holds for this facet, chip, distance and $\alpha$. One uncertain input is $\alpha$: over a rough range of 2 to 5, $C=0.977\sqrt{1+\alpha^2}$ runs from 2.2 to 5.0, from several states at some phases to several at all. These counts include every steady state, whether stable or not. A plain cleaved-facet laser may also run in several chip modes, here 135 GHz apart, whose competition the model omits. A grating that selects one mode changes the expression for $\kappa$.

Real gain saturates. If $G=g(N-N_0)/(1+\varepsilon S)$ while the index still follows $N$, the carrier balance gives $g(N-N_0)=G+\varepsilon(J-N/\tau_n)$. For a change in $G$ at fixed pump,
\begin{equation}
g\,\delta N\left(1+\frac{\varepsilon}{g\tau_n}\right)=\delta G.
\end{equation}
The effective value is therefore $\alpha$ divided by the bracket. For $\varepsilon=5\times10^{-7}$, $g=10^{-5}$ ns$^{-1}$ and $\tau_n=2$ ns the bracket is 1.025, and $C$ falls from 3.09 to 3.02, by 2\%. Phase noise also weakens the mean echo. The estimated linewidth of the solitary laser, 2 MHz, treated as free phase diffusion, gives 0.16 rad rms during the delay and lowers the mean echo amplitude by 1.2\%. This overestimates the effect in the outer states, where the feedback narrows the line by the factor $1/(1-M)^2$, to about 0.2 MHz, and the rms phase change over one delay falls to about 0.10--0.12 rad. The outer states lie more than 2 rad from the middle one in $y$. Rates of noise-driven switching are not calculated here.

The phase $\phi_0$ is hard to hold. A rough thermal drift of 0.1 nm/K changes it by about 160 rad/K at fixed distance, one full cycle per 40 mK; a reflector movement of 775 nm does the same. A laser with $C>1$ that has one steady frequency now may therefore have three after a slight warming. Within the model, $C\le1$ keeps the number of steady frequencies at one for every phase; the frequency itself still moves with the phase. The numerical output lists the remaining inputs and intermediate values.

\section*{Table of computed values}
\begin{verbatim}
Wavelength: 1550 nm
Photon energy: 0.7999 eV
Chip length: 0.3 mm; group index: 3.7
Facet power reflectivity: 0.30
External distance: 300 mm
Returned power fraction: 8.00e-06
Linewidth enhancement alpha: 3.0
Feedback phase modulo 2 pi: 2.00 rad
Gain slope: 1.0e-05 1/ns per carrier
Transparency carrier number: 1.50e+08
Photon lifetime: 0.0020 ns
Carrier lifetime: 2.0 ns
Pump divided by threshold pump: 3.0
Chip round-trip time: 0.007405 ns
External delay: 2.0014 ns
Feedback rate kappa: 0.4881 1/ns
Largest relative error of kappa: 0.00337
arctan(alpha): 1.2490 rad
Feedback parameter C: 3.0894
C with alpha=0, same kappa and delay: 0.9770
C with one quarter of the delay: 0.7724
Returned power fraction at C=1: 8.382e-07
Most states found at C=1: 1
Most states found at C=1.05: 3
Example fold width: 3.3639 rad
Fraction of phases, formula: 0.5354
Fraction of phases, count: 0.5350
C above which all phases have several: 4.6033
Lower shift times delay: -2.37312 rad
Lower shift: -0.78047 microeV = -188.716 MHz
Lower return factor: -1.9781; F': 2.9781
Middle shift times delay: -0.15891 rad
Middle shift: -0.05226 microeV = -12.637 MHz
Middle return factor: 3.0854; F': -2.0854
Upper shift times delay: 2.22845 rad
Upper shift: 0.73289 microeV = 177.212 MHz
Upper return factor: -2.1398; F': 3.1398
Middle growth rate, determinant: 1.45135 1/ns
Middle growth rate, integration: 1.45147 1/ns
Final lower shift times delay: -2.37312 rad
Final upper shift times delay: 2.22845 rad
Gain compression per photon: 5.0e-07
Compressed alpha: 2.9268; C: 3.0217
Second echo / first echo, amplitude: 0.00155
Spontaneous inversion factor: 2.0
Solitary photon number: 4.000e+05
Estimated solitary linewidth: 1.989 MHz
Rms phase diffusion in delay: 0.1582 rad
Mean echo coherence factor: 0.9876
Thermal wavelength drift: 0.10 nm/K
Thermal feedback-phase drift: 156.92 rad/K
Temperature change for one phase cycle: 40.04 mK
Mirror movement for one phase cycle: 775.0 nm
Chip mode spacing: 135.04 GHz
\end{verbatim}
